# Conductance peak of interface traps under Gaussian surface-potential fluctuations: test program

```python
"""
Result under test: the interface-trap conductance of an MOS capacitor whose
surface potential has Gaussian lateral fluctuations is
    G/omega = q^2 D g(x),  x = omega*tau_med,
    g(x) = < h(x exp(-v)) >,  h(y) = ln(1+y^2)/(2y),
with v = q(psi - mean psi)/(kT) Gaussian of standard deviation sigma.
Slow limit: g -> (x/2) exp(sigma^2/2).
Fast limit: g -> exp(sigma^2/2) (ln x - sigma^2)/x.
D: trap density per area and energy; tau_med: capture time 1/(c n_s) at the
mean surface potential; s = ln x. Majority-carrier exchange only, constant D.
"""
import numpy as np
from scipy.constants import e as q, k as kB
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Nodes and weights for averages over a standard normal variable
dz = 0.05
Z = np.arange(-280, 281) * dz
W = np.exp(-Z**2 / 2) * dz / np.sqrt(2 * np.pi)


def h(y):
    return np.log1p(y * y) / (2 * y)


def g(s, sigma):
    """Normalized broadened conductance at s = ln x."""
    s = np.atleast_1d(np.asarray(s, dtype=float))
    return h(np.exp(s[:, None] - sigma * Z)) @ W


def g1(s, sigma):
    return float(g(s, sigma)[0])


def peak(sigma):
    r = minimize_scalar(lambda s: -g1(s, sigma), bounds=(-1.0, 3.0),
                        method="bounded", options={"xatol": 1e-9})
    return float(r.x), g1(r.x, sigma)


def width(sigma):
    """Full width at half maximum in ln(frequency)."""
    sp, gp = peak(sigma)
    fun = lambda s: g1(s, sigma) - gp / 2
    return brentq(fun, sp, sp + 25) - brentq(fun, sp - 25, sp)


def trapezoid(values, step):
    return step * (np.sum(values) - 0.5 * (values[0] + values[-1]))


# Example parameters
T = 300.0                    # K
D_eV = 1.0e15                # m^-2 eV^-1
spread = 0.040               # V
tau = 1.0e-5                 # s
C_ox = 5.0e-3                # F/m^2
C_dep = 3.0e-4               # F/m^2 at mean band bending
bending = 0.30               # V, mean magnitude of band bending
Vt = kB * T / q
sig = spread / Vt
D_J = D_eV / q
C_it = q**2 * D_J

# Uniform surface: nonlinear rate equation in time, many trap levels


def time_response(x, amplitude=0.01, steps=1000, periods=8):
    d_eta = 0.2
    eta = np.arange(-110, 111) * d_eta
    f_eq = expit(-eta)
    emission = np.exp(eta)
    f = f_eq.copy()
    dt = 2 * np.pi / (x * steps)
    n_old = 1.0
    in_phase = quadrature = 0.0
    for j in range(1, steps * periods + 1):
        phase = 2 * np.pi * j / steps
        n_new = np.exp(amplitude * np.sin(phase))
        f = (f + 0.5 * dt * (n_old * (1 - f) - emission * f + n_new)) \
            / (1 + 0.5 * dt * (n_new + emission))
        n_old = n_new
        if j > steps * (periods - 1):
            charge = np.sum(f - f_eq) * d_eta
            in_phase += charge * np.sin(phase)
            quadrature -= charge * np.cos(phase)
    scale = 2 / (steps * amplitude)
    return in_phase * scale, quadrature * scale


for x in (0.5, 2.0):
    cap, loss = time_response(x)
    assert abs(cap - np.arctan(x) / x) < 1e-4
    assert abs(loss - h(x)) < 1e-4
cap_time, loss_time = cap, loss

# Broadened integral against a double sum over trap levels and patches.
# Levels are fixed to the bands, so their occupation shifts with v.
levels = np.arange(-500, 501) * 0.1
for x in (0.05, 2.0, 50.0):
    v = sig * Z[None, :]
    eta = levels[:, None] - v
    f0 = expit(-eta)
    xv = x * np.exp(-v)
    kernel = f0 * expit(eta) * xv * f0 / (1 + (xv * f0)**2)
    double_sum = float(np.sum(kernel @ W) * 0.1)
    direct = quad(lambda u: h(x * np.exp(-u)) * np.exp(-u**2 / (2 * sig**2))
                  / (sig * np.sqrt(2 * np.pi)), -12 * sig, 12 * sig,
                  epsabs=1e-12, limit=300)[0]
    assert abs(double_sum / direct - 1) < 1e-6
    assert abs(g1(np.log(x), sig) / direct - 1) < 1e-7

# Slow and fast limits with their error bounds
for sg in (0.5, 1.0, sig, 2.0):
    boost = np.exp(sg**2 / 2)
    for factor in (0.3, 0.1, 0.03):
        x = factor * np.exp(-2 * sg**2)
        gap = x * boost / 2 - g1(np.log(x), sg)
        assert 0 < gap < x**3 * np.exp(4.5 * sg**2) / 4
        x = np.exp(2 * sg**2) / factor
        gap = g1(np.log(x), sg) - boost * (np.log(x) - sg**2) / x
        assert 0 < gap < np.exp(4.5 * sg**2) / (2 * x**3)

# Which patches carry the conductance in each limit
x = 0.01 * np.exp(-2 * sig**2)
weight = h(x * np.exp(-sig * Z)) * W
v_slow = np.sum(weight * sig * Z) / np.sum(weight)
assert abs(v_slow + sig**2) < 1e-2
x = 100 * np.exp(2 * sig**2)
weight = h(x * np.exp(-sig * Z)) * W
v_fast = np.sum(weight * sig * Z) / np.sum(weight)
assert abs(v_fast - sig**2 + sig**2 / (np.log(x) - sig**2)) < 1e-2

# Area, centroid, variance and a fractional moment in ln x
ds = 0.05
s_all = np.arange(-1200, 1201) * ds
for sg in (0.0, 1.0, sig, 2.0):
    curve = g(s_all, sg)
    area = trapezoid(curve, ds)
    mean = trapezoid(curve * s_all, ds) / area
    var = trapezoid(curve * (s_all - mean)**2, ds) / area
    assert abs(area - np.pi / 2) < 1e-8
    assert abs(mean - 1) < 1e-8
    assert abs(var - (1 + np.pi**2 / 4 + sg**2)) < 1e-7
    for p in (-0.5, 0.5):
        moment = trapezoid(curve * np.exp(p * s_all), ds)
        mellin = np.pi / (2 * (1 - p) * np.cos(np.pi * p / 2))
        assert abs(moment / (mellin * np.exp(p**2 * sg**2 / 2)) - 1) < 1e-7
    if sg == sig:
        area_ex, mean_ex, var_ex = area, mean, var

# One peak, falling and widening as the fluctuations grow
sigmas = [0.0, 0.5, 1.0, sig, 2.0, 3.0]
peaks = [peak(sg) for sg in sigmas]
widths = [width(sg) for sg in sigmas]
assert np.all(np.diff([p[1] for p in peaks]) < 0)
assert np.all(np.diff(widths) > 0)
for sg in sigmas:
    logs = np.log(g(np.arange(-6, 8.01, 0.1), sg))
    assert np.all(np.diff(logs, 2) < 0)
assert abs(peak(8.0)[0] - 1) < 0.03

# Worked example
s0, g0 = peaks[0]
sp, gp = peaks[3]
f_uniform = np.exp(s0) / (2 * np.pi * tau)
f_broad = np.exp(sp) / (2 * np.pi * tau)
D_naive = D_eV * gp / g0
tau_naive = np.exp(s0) / (2 * np.pi * f_broad)
boost = np.exp(sig**2 / 2)
f_low, f_high = 10.0, 1.0e7
x_low, x_high = 2 * np.pi * f_low * tau, 2 * np.pi * f_high * tau
low_full = C_it * g1(np.log(x_low), sig)
low_limit = C_it * x_low * boost / 2
high_full = C_it * g1(np.log(x_high), sig)
high_limit = C_it * boost * (np.log(x_high) - sig**2) / x_high
assert abs(low_limit / low_full - 1) < 0.01
assert abs(high_limit / high_full - 1) < 0.01

# Area in a finite frequency window, then completed by analytic tails
s_window = np.linspace(np.log(x_low), np.log(x_high), 2001)
window = trapezoid(g(s_window, sig), s_window[1] - s_window[0])
tail_low = x_low * boost / 2
tail_high = boost * (np.log(x_high) - sig**2 + 1) / x_high
assert abs(window + tail_low + tail_high - np.pi / 2) < 1e-4
D_window = D_eV * window * 2 / np.pi
D_tails = D_eV * (window + tail_low + tail_high) * 2 / np.pi

# Independent patches, each in series with its own oxide capacitance
omega = 2 * np.pi * f_broad
v = sig * Z
tau_v = tau * np.exp(-v)
Y = C_it / tau_v * np.log(1 + 1j * omega * tau_v) \
    + 1j * omega * C_dep * (1 + v * Vt / (2 * bending))
a = 1j * omega * C_ox
Y_total = np.sum(W * a * Y / (a + Y))
Y_extracted = a * Y_total / (a - Y_total)
Y_mean = np.sum(W * Y)
correction = -np.sum(W * (Y - Y_mean)**2) / (a + Y_mean)
assert abs(Y_extracted - Y_mean - correction) < 0.1 * abs(correction)
network_error = Y_extracted.real / Y_mean.real - 1
assert abs(network_error) < 0.03

u = 1e6   # F/m^2 to uF/m^2
print(f"temperature: {T:.0f} K")
print(f"thermal voltage kT/q: {Vt*1e3:.3f} mV")
print(f"trap density D: {D_eV:.3e} m^-2 eV^-1")
print(f"trap density D in SI: {D_J:.4e} m^-2 J^-1")
print(f"q^2 D: {C_it*u:.2f} uF/m^2")
print(f"surface-potential spread: {spread*1e3:.1f} mV")
print(f"sigma: {sig:.4f} (dimensionless)")
print(f"sigma^2: {sig**2:.4f} (dimensionless)")
print(f"exp(sigma^2/2): {boost:.4f} (dimensionless)")
print(f"median capture time: {tau*1e6:.2f} us")
print(f"time-domain C/(q^2 D) at x=2: {cap_time:.5f}")
print(f"formula C/(q^2 D) at x=2: {np.arctan(2.0)/2:.5f}")
print(f"time-domain G/(omega q^2 D) at x=2: {loss_time:.5f}")
print(f"formula G/(omega q^2 D) at x=2: {h(2.0):.5f}")
for sg, (s_pk, g_pk), w in zip(sigmas, peaks, widths):
    print(f"sigma {sg:.3f}: peak g {g_pk:.4f}, x {np.exp(s_pk):.4f}, "
          f"FWHM {w/np.log(10):.3f} decades")
print(f"area over ln x: {area_ex:.6f} (dimensionless)")
print(f"centroid of ln x: {mean_ex:.6f} (dimensionless)")
print(f"variance of ln x: {var_ex:.4f} (dimensionless)")
print(f"uniform peak G/omega: {C_it*g0*u:.2f} uF/m^2")
print(f"broadened peak G/omega: {C_it*gp*u:.2f} uF/m^2")
print(f"peak height ratio: {gp/g0:.4f} (dimensionless)")
print(f"uniform peak frequency: {f_uniform/1e3:.2f} kHz")
print(f"broadened peak frequency: {f_broad/1e3:.2f} kHz")
print(f"D from uniform peak factor: {D_naive:.3e} m^-2 eV^-1")
print(f"tau from uniform peak factor: {tau_naive*1e6:.3f} us")
print(f"low frequency: {f_low:.0f} Hz, x = {x_low:.4e}")
print(f"low, full G/omega: {low_full*u:.5f} uF/m^2")
print(f"low, slow limit: {low_limit*u:.5f} uF/m^2")
print(f"high frequency: {f_high/1e6:.0f} MHz, x = {x_high:.2f}")
print(f"high, full G/omega: {high_full*u:.4f} uF/m^2")
print(f"high, fast limit: {high_limit*u:.4f} uF/m^2")
print(f"mean v, deep slow limit: {v_slow:.4f} (dimensionless)")
print(f"mean v, fast at x={x:.3e}: {v_fast:.4f}")
print(f"area in window: {window:.5f} (dimensionless)")
print(f"slow tail area: {tail_low:.5f} (dimensionless)")
print(f"fast tail area: {tail_high:.5f} (dimensionless)")
print(f"D from window area: {D_window:.4e} m^-2 eV^-1")
print(f"D from window plus tails: {D_tails:.4e} m^-2 eV^-1")
print(f"oxide capacitance: {C_ox*u:.0f} uF/m^2")
print(f"mean depletion capacitance: {C_dep*u:.0f} uF/m^2")
print(f"mean band bending: {bending:.2f} V")
print(f"patch-network change of G at peak, near its zero crossing: {network_error*100:.3f} %")
print("all assertions hold")
```

Printed output:

```
temperature: 300 K
thermal voltage kT/q: 25.852 mV
trap density D: 1.000e+15 m^-2 eV^-1
trap density D in SI: 6.2415e+33 m^-2 J^-1
q^2 D: 160.22 uF/m^2
surface-potential spread: 40.0 mV
sigma: 1.5473 (dimensionless)
sigma^2: 2.3940 (dimensionless)
exp(sigma^2/2): 3.3102 (dimensionless)
median capture time: 10.00 us
time-domain C/(q^2 D) at x=2: 0.55357
formula C/(q^2 D) at x=2: 0.55357
time-domain G/(omega q^2 D) at x=2: 0.40236
formula G/(omega q^2 D) at x=2: 0.40236
sigma 0.000: peak g 0.4024, x 1.9803, FWHM 1.457 decades
sigma 0.500: peak g 0.3766, x 2.0751, FWHM 1.583 decades
sigma 1.000: peak g 0.3259, x 2.2219, FWHM 1.879 decades
sigma 1.547: peak g 0.2730, x 2.3489, FWHM 2.288 decades
sigma 2.000: peak g 0.2370, x 2.4259, FWHM 2.661 decades
sigma 3.000: peak g 0.1797, x 2.5349, FWHM 3.545 decades
area over ln x: 1.570796 (dimensionless)
centroid of ln x: 1.000000 (dimensionless)
variance of ln x: 5.8614 (dimensionless)
uniform peak G/omega: 64.47 uF/m^2
broadened peak G/omega: 43.74 uF/m^2
peak height ratio: 0.6784 (dimensionless)
uniform peak frequency: 31.52 kHz
broadened peak frequency: 37.38 kHz
D from uniform peak factor: 6.784e+14 m^-2 eV^-1
tau from uniform peak factor: 8.431 us
low frequency: 10 Hz, x = 6.2832e-04
low, full G/omega: 0.16633 uF/m^2
low, slow limit: 0.16662 uF/m^2
high frequency: 10 MHz, x = 628.32
high, full G/omega: 3.4246 uF/m^2
high, fast limit: 3.4177 uF/m^2
mean v, deep slow limit: -2.3938 (dimensionless)
mean v, fast at x=1.201e+04: 2.0520
area in window: 1.54314 (dimensionless)
slow tail area: 0.00104 (dimensionless)
fast tail area: 0.02660 (dimensionless)
D from window area: 9.8239e+14 m^-2 eV^-1
D from window plus tails: 9.9999e+14 m^-2 eV^-1
oxide capacitance: 5000 uF/m^2
mean depletion capacitance: 300 uF/m^2
mean band bending: 0.30 V
patch-network change of G at peak, near its zero crossing: -0.003 %
all assertions hold
```
